\section*{Reducing a Kronecker product, and the $t_{2g}\times e_g$ terms of Ni$^{2+}$ in MgO}

I work with a finite group $G$ of order $g$, with identity $I$, and with its finite-dimensional unitary representations over the complex numbers. The labels $a,b,c$ denote irreducible representations (irreps), and equality of labels means equivalence. An element $R$ acts by $R|a,l\rangle=\sum_j|a,j\rangle D^a_{jl}(R)$. The character is $\chi^a(R)=\mathrm{tr}\,D^a(R)$, the dimension is $d_a=\chi^a(I)$, and a star means complex conjugation. I use two theorems: every such representation is a direct sum of irreps (Maschke), and the irreducible characters are orthonormal,
\begin{equation}\label{eq:orth}
\frac1g\sum_{R}\chi^a(R)\,\chi^c(R)^*=\delta_{ac}.
\end{equation}

\subsection*{Problem 1. The character of a product}

Show that the $d_ad_b$ products $|a,l\rangle|b,m\rangle$ carry a representation, and find its character.

\textbf{Solution.} I let $R$ act on both factors. The matrix of this action is the Kronecker product
\begin{equation}
D^{a\times b}_{jk,lm}(R)=D^a_{jl}(R)\,D^b_{km}(R).
\end{equation}
When I multiply two such matrices, the sum over the intermediate pair of indices factorises:
\begin{equation}
\sum_{p,q}D^a_{jp}(R)D^b_{kq}(R)\,D^a_{pl}(R')D^b_{qm}(R')
=D^a_{jl}(RR')\,D^b_{km}(RR').
\end{equation}
This is the representation property. The product is unitary, because inverting $R$ replaces each factor by its adjoint. For the trace I set $l=j$ and $m=k$ and sum over both:
\begin{equation}\label{eq:char}
\chi^{a\times b}(R)=\sum_jD^a_{jj}(R)\sum_kD^b_{kk}(R)=\chi^a(R)\,\chi^b(R).
\end{equation}

\subsection*{Problem 2. The reduction}

Find how often each irrep $c$ occurs in $a\times b$, and obtain a sum rule for the dimensions.

\textbf{Solution.} By Maschke's theorem a change of basis makes the product block diagonal, with $n_c$ blocks of type $c$. The trace does not depend on the basis, so
\begin{equation}\label{eq:expand}
\chi^a(R)\,\chi^b(R)=\sum_{c'}n_{c'}\,\chi^{c'}(R).
\end{equation}
I multiply by $\chi^c(R)^*/g$ and sum over the group. Equation~\eqref{eq:orth} selects the term $c'=c$:
\begin{equation}\label{eq:mult}
n_c=\frac1g\sum_R\chi^a(R)\,\chi^b(R)\,\chi^c(R)^*.
\end{equation}
Setting $R=I$ in Eq.~\eqref{eq:expand} gives the sum rule
\begin{equation}\label{eq:dim}
\sum_cn_c\,d_c=d_a\,d_b.
\end{equation}
The same expansion, applied to any character $\chi$, gives $g^{-1}\sum_R|\chi(R)|^2=\sum_cn_c^2$. A representation is therefore irreducible if and only if this mean square equals 1.

\subsection*{Problem 3. The totally symmetric irrep}

Decide when $a\times b$ contains the irrep $A_1$, whose character is 1 on every element.

\textbf{Solution.} The matrices $D^a(R)^*$ form a representation $a^*$. Its character $\chi^a(R)^*$ has the same mean square as $\chi^a$, so $a^*$ is irreducible. Equations~\eqref{eq:mult} and \eqref{eq:orth} then give
\begin{equation}\label{eq:sym}
n_{A_1}=\frac1g\sum_R\chi^b(R)\,\bigl[\chi^{a^*}(R)\bigr]^*=\delta_{b,a^*}.
\end{equation}
The totally symmetric irrep occurs once if $b=a^*$ and otherwise not at all. In bases with $D^b=(D^a)^*$ the invariant vector is $d_a^{-1/2}\sum_l|a,l\rangle|a^*,l\rangle$, since unitarity gives $\sum_lD^a_{jl}(D^a_{kl})^*=\delta_{jk}$.

For real characters the condition becomes $b=a$. For complex characters the conjugate is needed. In the cyclic group of order 3, I take $\chi^a=(1,\omega,\omega^2)$ with $\omega=e^{2\pi i/3}$. Then $a\times a$ has $n_{A_1}=(1+\omega^2+\omega^4)/3=0$, whereas $a\times a^*$ has the character $(1,1,1)$ and $n_{A_1}=1$.

\subsection*{Problem 4. A selection rule}

Operators $V_m$ transform as $RV_mR^{-1}=\sum_kV_kD^b_{km}(R)$. Find a condition under which all elements $M_{pml}=\langle c,p|V_m|a,l\rangle$ vanish.

\textbf{Solution.} Inserting $R^{-1}R$ on both sides of $V_m$, I obtain
\begin{equation}
M_{pml}=\sum_{q,k,j}M_{qkj}\,D^c_{qp}(R)^*\,D^b_{km}(R)\,D^a_{jl}(R).
\end{equation}
Thus $M$ is an invariant row vector of $c^*\times b\times a$, and the number of independent such vectors is the multiplicity of $A_1$ in this triple product. I first reduce $b\times a$ into irreps $c'$. By Eq.~\eqref{eq:sym}, each product $c^*\times c'$ supplies one invariant if $c'=c$ and none otherwise. The number of invariants is therefore $n_c$ of Eq.~\eqref{eq:mult}, and all elements vanish when $n_c=0$.

\subsection*{Problem 5. The characters of the cube}

Construct the characters of $O_h$ and classify the five $d$ orbitals.

\textbf{Solution.} The group $O_h$ consists of the 48 signed permutations of $(x,y,z)$. It is the direct product of the group $O$ of 24 proper rotations and the group generated by the inversion. The five classes of $O$ are $I$, $8C_3$, $3C_2$, $6C_4$ and $6C_2'$. As representatives I take the maps of $(x,y,z)$ to
\begin{equation}
(x,y,z),\quad(y,z,x),\quad(-x,-y,z),\quad(-y,x,z),\quad(y,x,-z).
\end{equation}
Functions transform as $f(\mathbf r)\to f(R^{-1}\mathbf r)$. Each of these rotations lies in the same class as its inverse, so I can read the traces from direct substitution.

Up to a common radial factor, the $d$ orbitals of equal norm are
\begin{equation}
\begin{gathered}
\xi=\sqrt3\,yz,\qquad\eta=\sqrt3\,zx,\qquad\zeta=\sqrt3\,xy,\\
u=\tfrac12(3z^2-r^2),\qquad v=\tfrac{\sqrt3}{2}(x^2-y^2).
\end{gathered}
\end{equation}
The functions $\xi,\eta,\zeta$ are permuted with signs, and counting the signed fixed functions gives the row $T_2$ below. The squares $x^2,y^2,z^2$ are permuted with traces $(3,0,3,1,1)$. Removing the invariant $r^2$ subtracts 1 and leaves the row $E$ for $u,v$. A constant, the product $xyz$ and the coordinates themselves give the other three rows:
\begin{equation}\label{eq:table}
\begin{array}{c|rrrrr|l}
O&I&8C_3&3C_2&6C_4&6C_2'&\text{basis}\\\hline
A_1&1&1&1&1&1&1\\
A_2&1&1&1&-1&-1&xyz\\
E&2&-1&2&0&0&u,\ v\\
T_1&3&0&-1&1&-1&x,\ y,\ z\\
T_2&3&0&-1&-1&1&\xi,\ \eta,\ \zeta
\end{array}
\end{equation}
Weighted with the class sizes, each row has mean square 1 and is irreducible by Problem 2. The number of irreps equals the number of classes, so the list is complete.

Each row yields two irreps of $O_h$, with parity $P=+1$ (subscript $g$) or $P=-1$ (subscript $u$) under inversion. The $d$ orbitals are even and span $t_{2g}$ and $e_g$, where lower case marks one-electron states. The position vector spans $T_{1u}$, and the orbital angular momentum $\mathbf L$, an axial vector, spans $T_{1g}$.

\subsection*{Problem 6. The product $t_{2g}\times e_g$}

Reduce this product in $O_h$.

\textbf{Solution.} Each rotation appears in $O_h$ once alone and once multiplied by the inversion. Equation~\eqref{eq:mult} for $O_h$ is therefore the same expression for $O$ times $(1+P_aP_bP_c)/2$. Parities multiply, and here every component is even. Equation~\eqref{eq:char} and the table~\eqref{eq:table} give
\begin{equation}
\chi^{t_{2g}\times e_g}=(6,\,0,\,-2,\,0,\,0).
\end{equation}
Two classes contribute to the sum:
\begin{equation}
n_c=\frac{6\,d_c+3\,(-2)\,\chi^c(C_2)}{24}=\frac{d_c-\chi^c(C_2)}{4}.
\end{equation}
For $A_{1g}$, $A_{2g}$, $E_g$, $T_{1g}$ and $T_{2g}$ the multiplicities are 0, 0, 0, 1 and 1, respectively. Hence
\begin{equation}\label{eq:result}
t_{2g}\times e_g=T_{1g}\oplus T_{2g}.
\end{equation}
The dimensions obey Eq.~\eqref{eq:dim}, $3+3=3\times2$. The absence of $A_{1g}$ agrees with Eq.~\eqref{eq:sym}, because the two factors have real characters and are inequivalent.

\subsection*{Problem 7. The excited configuration of Ni$^{2+}$ in MgO}

I model the ion as a $d^8$ shell at a site of $O_h$ symmetry, with fixed nuclei and a spin-independent Hamiltonian. Point operations act on the orbitals, and spin rotations are a separate symmetry. I assume that $t_{2g}$ lies below $e_g$ and that the ground term is the spin triplet of $t_{2g}^6e_g^2$. Find the terms of the excited configuration $t_{2g}^5e_g^3$, and decide which of them a dipole transition from the ground term can reach.

\textbf{Solution.} I first replace each subshell by its hole. If $N$ spin orbitals transform by a unitary matrix $U$, the determinants with $N-1$ electrons transform by its cofactor matrix, $(\det U)\,U^*$. Here $U$ is the Kronecker product of a real orthogonal orbital matrix $D$ and an $SU(2)$ spin matrix, so $\det U=(\det D)^2=1$. A full subshell is thus invariant. Since $D$ is real and spin $\frac12$ is equivalent to its conjugate, a single hole transforms like a single electron.

The two holes lie in different subshells, so every pair of them defines a distinct determinant. There are $6\times4=24$ of these, and they carry the full product of the orbital and spin spaces. The spins couple to $S=0$ or $1$, and Eq.~\eqref{eq:result} supplies the orbital parts:
\begin{equation}\label{eq:terms}
t_{2g}^5e_g^3:\qquad{}^1T_{1g}\oplus{}^1T_{2g}\oplus{}^3T_{1g}\oplus{}^3T_{2g}.
\end{equation}
The superscript is $2S+1$, and the degeneracies add up to $3+3+9+9=24$. Each term occurs once. By Schur's lemma the Hamiltonian restricted to this configuration is constant on each term and has at most four distinct eigenvalues.

The $M_S=1$ component of the ground term is a single determinant, with $t_{2g}$ full and $u\!\uparrow$, $v\!\uparrow$ occupied. It transforms by
\begin{equation}
\det D^{E}(R)=\tfrac12\bigl[\chi^E(R)^2-\chi^E(R^2)\bigr]=(1,\,1,\,1,\,-1,\,-1),
\end{equation}
so the ground term is ${}^3A_{2g}$. Multiplying the rows $T_1$ and $A_2$ gives the row $T_2$, and therefore
\begin{equation}
T_{1u}\times A_{2g}=T_{2u},\qquad T_{1g}\times A_{2g}=T_{2g}.
\end{equation}
By Problem 4 the electric dipole, of type $T_{1u}$, reaches none of the terms in Eq.~\eqref{eq:terms}. The magnetic dipole is proportional to $\mathbf L+2\mathbf S$. The operator $\mathbf S$ leaves the orbital occupations unchanged and cannot connect the two configurations. The operator $\mathbf L$ conserves $S$ and is of type $T_{1g}$, which leaves ${}^3T_{2g}$ as the one candidate.

To show that this element is nonzero, I apply $L_z=-i\hbar(x\partial_y-y\partial_x)$ to the orbitals:
\begin{equation}
L_z\zeta=-2i\hbar\,v,\qquad L_zv=2i\hbar\,\zeta,\qquad L_zu=0,\qquad
L_z\xi=-i\hbar\,\eta,\qquad L_z\eta=i\hbar\,\xi.
\end{equation}
In the ground determinant the Pauli principle blocks every move except $\zeta\!\downarrow\;\to v\!\downarrow$, which leaves holes in $\zeta\!\downarrow$ and $u\!\downarrow$. This state changes sign under $C_4$ about $z$. In $T_{1g}$ that rotation has the eigenvalues $1$ and $\pm i$, so the state lies wholly in ${}^3T_{2g}$. Its matrix element is
\begin{equation}
\bigl|\langle{}^3T_{2g},\zeta,M_S=1|\,L_z\,|{}^3A_{2g},M_S=1\rangle\bigr|=2\hbar.
\end{equation}
In this model of Ni$^{2+}$ in MgO, the magnetic dipole transition ${}^3A_{2g}\to{}^3T_{2g}$ is thus the one allowed dipole transition from the ground term into the four terms of $t_{2g}^5e_g^3$.